# How a uniformly averaging Kelvin side tap measures contact interface resistivity: a program that tests the result

```python
# Result under test: a side tap that averages the semiconductor potential
# uniformly over a one-dimensional ohmic contact reads rho_c/(L*W), whatever
# the transfer length L_T = sqrt(rho_c/R_s).
# L, W: contact length along the current and contact width (um)
# rho_c: interface resistivity (ohm um^2 inside the program)
# R_s: semiconductor sheet resistance (ohm per square)
# v = V/I: potential relative to the metal per unit total current (ohm)
# The program also sizes effects that the one-dimensional model leaves out.
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp, solve_bvp, simpson
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

L, W = 1.0, 0.8
rho_cm2 = 1e-7
rho_c = rho_cm2 * 1e8
R_s = 100.0
depth = 0.1
current = 1e-4
temperature = 300.0
metal_sheet = 0.1
ideal = rho_c / (L * W)
L_T = np.sqrt(rho_c / R_s)
x = np.linspace(0.0, L, 4001)


def march(sheet, log_slope=0.0, rho=lambda s: rho_c):
    """Integrate the potential equation from the far end to the front.
    Sheet resistance is sheet*exp(log_slope*x); the total current is taken
    from the potential gradient at the front, not from the interface."""
    def slope(s, y):
        local_sheet = sheet * np.exp(log_slope * s)
        return [y[1], local_sheet / rho(s) * y[0] + log_slope * y[1]]
    sol = solve_ivp(slope, (L, 0.0), [1.0, 0.0], method="DOP853",
                    t_eval=x[::-1], rtol=1e-10, atol=1e-10)
    assert sol.success
    total_current = -W * sol.y[1, -1] / sheet
    return sol.y[0, ::-1] / total_current


def mean_between(v, first=0, last=4000):
    part = slice(first, last + 1)
    return simpson(v[part], x=x[part]) / (x[last] - x[first])


# Front, end and averaged readings for different transfer lengths
table = []
for sheet in (10.0, 100.0, 1000.0):
    v = march(sheet)
    lt = np.sqrt(rho_c / sheet)
    profile = sheet * lt * np.cosh((L - x) / lt) / (W * np.sinh(L / lt))
    assert np.allclose(v, profile, rtol=1e-6)
    assert abs(mean_between(v) / ideal - 1) < 1e-6
    table.append((sheet, lt, v[0], v[-1], mean_between(v)))

# Sheet resistance that rises fivefold along the contact
graded_sheet = mean_between(march(R_s, np.log(5.0) / L))
assert abs(graded_sheet / ideal - 1) < 1e-6

# Taps that cover only half of the contact
v_linear = march(R_s)
half_taps = []
for first, last in ((0, 2000), (2000, 4000)):
    a, b = x[first], x[last]
    formula = (rho_c / (W * (b - a)) * (np.sinh((L - a) / L_T)
               - np.sinh((L - b) / L_T)) / np.sinh(L / L_T))
    reading = mean_between(v_linear, first, last)
    assert abs(reading / formula - 1) < 1e-6
    half_taps.append(reading)

# Recover four tap weights from the demand of a constant reading
readings = []
for sheet in (10.0, 100.0, 1000.0, 10000.0):
    v = march(sheet)
    readings.append([mean_between(v, 1000 * q, 1000 * (q + 1)) / ideal
                     for q in range(4)])
assert np.linalg.cond(readings) < 1e4
weights = np.linalg.solve(np.array(readings), np.ones(4))
assert np.allclose(weights, 0.25, atol=1e-4)

# Interface resistivity that varies twofold along the contact
v_low_front = march(R_s, rho=lambda s: rho_c * (1 + s / L))
v_high_front = march(R_s, rho=lambda s: rho_c * (2 - s / L))
low_front, high_front = mean_between(v_low_front), mean_between(v_high_front)
parallel_value = 1 / (W * simpson(1 / (rho_c * (1 + x / L)), x=x))
weighted = mean_between(v_low_front) / mean_between(
    v_low_front / (rho_c * (1 + x / L))) / (L * W)
assert abs(weighted / low_front - 1) < 1e-6
assert low_front < 0.99 * parallel_value
assert high_front > 1.01 * parallel_value


def two_layers(sheet_metal, voltage_scale=None):
    """Current enters the semiconductor at x=0 and leaves the metal at x=L.
    voltage_scale (ohm, per unit current) switches on a diode-like law."""
    def density(u):
        if voltage_scale is None:
            return u / rho_c
        return voltage_scale * np.expm1(u / voltage_scale) / rho_c

    def slope(s, y):
        return np.vstack((-R_s * y[1] / W, -W * density(y[0] - y[2]),
                          -sheet_metal * (1 - y[1]) / W))

    def ends(front, far):
        return np.array([front[1] - 1, far[1], far[2]])
    mesh = np.linspace(0, L, 401)
    guess = np.vstack((ideal + 0 * mesh, 1 - mesh / L, 0 * mesh))
    sol = solve_bvp(slope, ends, mesh, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    y = sol.sol(x)
    return y[0], y[2]


# Resistive metal: both taps averaging, then metal tap at the exit end
test_metal = 50.0
v_semi, v_metal = two_layers(test_metal)
joint = np.sqrt(rho_c / (R_s + test_metal))
drop = joint / (W * np.sinh(L / joint)) * (
    R_s * np.cosh((L - x) / joint) + test_metal * np.cosh(x / joint))
assert np.allclose(v_semi - v_metal, drop, rtol=1e-5)
both_average = mean_between(v_semi - v_metal)
assert abs(both_average / ideal - 1) < 1e-5
v_semi, v_metal = two_layers(metal_sheet)
metal_error = mean_between(v_semi) - ideal
assert abs(metal_error - mean_between(v_metal)) < 1e-4
assert 0 < metal_error < metal_sheet * L / W

# Curvature of the interface current-voltage law
thermal_voltage = boltzmann * temperature / charge
scale = thermal_voltage / current
forward = mean_between(two_layers(0.0, scale)[0])
reverse = mean_between(two_layers(0.0, -scale)[0])
predicted_shift = -mean_between(v_linear**2) / (2 * scale)
# neglected odd terms are of relative order (v/scale)^2, a few per cent
assert abs((forward - reverse) / 2 / predicted_shift - 1) < 0.05
both_directions = (forward + reverse) / 2
assert abs(both_directions - ideal) < 0.2 * abs(predicted_shift)


def solve_network(mask, leak, square_resistance, injected):
    """Potential of a square-cell resistor network with leaks to the metal."""
    count = int(mask.sum())
    number = -np.ones(mask.shape, dtype=int)
    number[mask] = np.arange(count)
    pairs = []
    for left, right in ((number[:-1], number[1:]),
                        (number[:, :-1], number[:, 1:])):
        joined = (left >= 0) & (right >= 0)
        pairs.append((left[joined], right[joined]))
    i = np.concatenate([p[0] for p in pairs])
    j = np.concatenate([p[1] for p in pairs])
    g = np.full(i.size, 1 / square_resistance)
    own = np.arange(count)
    matrix = coo_matrix(
        (np.concatenate((g, g, -g, -g, leak[mask])),
         (np.concatenate((i, j, i, j, own)),
          np.concatenate((i, j, j, i, own)))), shape=(count, count)).tocsc()
    result = np.full(mask.shape, np.nan)
    result[mask] = spsolve(matrix, injected[mask],
                           permc_spec="MMD_AT_PLUS_A")
    return result


def plan_view(h, margin, feed):
    """Contact window with a diffusion margin, current feed and side arm."""
    m, f, arm = round(margin / h), round(feed / h), round(2.0 / h)
    nx, ny = round(L / h) + 2 * m, round(W / h) + 2 * m
    mask = np.zeros((f + nx, ny + arm), dtype=bool)
    mask[:, :ny] = True
    mask[f:, ny:] = True
    leak = np.zeros(mask.shape)
    leak[f + m:f + nx - m, m:ny - m] = h * h / rho_c
    injected = np.zeros(mask.shape)
    injected[0, :ny] = 1 / ny
    v = solve_network(mask, leak, R_s, injected)
    assert np.ptp(v[f:, -1]) < 0.03 * v[f:, -1].mean()
    return v[f:, -1].mean(), v, f, ny


uniform_entry = plan_view(0.025, 0.0, 0.0)[0]
assert abs(uniform_entry / ideal - 1) < 1e-6
margins = (0.0, 0.1, 0.2)
coarse = [plan_view(0.025, m, 1.5)[0] for m in margins]
fine = []
for margin in margins:
    h = 0.0125
    reading, v, f, ny = plan_view(h, margin, 1.5)
    fine.append(reading)
    if margin == 0.0:
        entering = (v[f - 1, :ny] - v[f, :ny]) / R_s
        y = (np.arange(ny) + 0.5) * h
        from_entry = R_s * L_T / (L * np.sinh(W / L_T)) * np.sum(
            entering * np.cosh(y / L_T))
        assert abs(from_entry / reading - 1) < 0.005
        crowding = entering[-1] / entering.mean()
        assert crowding > 1
# the re-entrant corner slows mesh convergence
assert np.allclose(coarse, fine, rtol=0.02)
assert ideal < fine[0] < fine[1] < fine[2]


def depth_section(feed):
    """Side section of the sheet with the interface on its top face."""
    h = 0.005
    f, nx, nz = round(feed / h), round(L / h), round(depth / h)
    mask = np.ones((f + nx, nz), dtype=bool)
    bulk = R_s * depth
    leak = np.zeros(mask.shape)
    leak[f:, 0] = h * W / (rho_c + bulk * h / 2)
    injected = np.zeros(mask.shape)
    injected[0] = 1 / nz
    return solve_network(mask, leak, bulk / W, injected)[f:].mean()


depth_uniform, depth_feed = depth_section(0.0), depth_section(0.5)
depth_extra = R_s * depth**2 / (3 * L * W)
assert abs((depth_uniform - ideal) / depth_extra - 1) < 0.01


def percent(reading):
    return 100 * (reading / ideal - 1)


print(f"contact length L = {L:.1f} um, width W = {W:.1f} um")
print(f"interface resistivity = {rho_cm2:.1e} ohm cm2")
print(f"sheet resistance = {R_s:.0f} ohm/sq, depth = {depth:.1f} um")
print(f"current = {current*1e3:.1f} mA, temperature = {temperature:.0f} K")
print(f"transfer length = {L_T:.4f} um, L/L_T = {L/L_T:.3f}")
print(f"rho_c/(L W) = {ideal:.4f} ohm")
print(f"mean interface voltage = {current*ideal*1e3:.3f} mV")
print(f"front interface voltage = {current*v_linear[0]*1e3:.3f} mV")
print(f"mean current density = {current/(L*W*1e-8):.3e} A/cm2")
print("sheet (ohm/sq), L_T (um), front, end, mean readings (ohm):")
for row in table:
    print("  {:.0f}, {:.4f}, {:.4f}, {:.5f}, {:.4f}".format(*row))
print(f"sheet rising fivefold along x: mean = {graded_sheet:.4f} ohm")
print(f"tap over front half = {half_taps[0]:.4f} ohm")
print(f"tap over far half = {half_taps[1]:.4f} ohm")
print("recovered quarter weights =", " ".join(f"{w:.4f}" for w in weights))
print(f"2D, uniform entry, no margin = {uniform_entry:.4f} ohm")
print("2D with feed: margin (um), coarse, fine (ohm), fine error (%):")
for m, c, r in zip(margins, coarse, fine):
    print(f"  {m:.1f}, {c:.3f}, {r:.3f}, {percent(r):+.1f}")
print("2D mesh steps = 0.025 and 0.0125 um")
print(f"no margin, reading from entry profile = {from_entry:.3f} ohm")
print(f"entry current next to tap / mean = {crowding:.2f} (fine mesh)")
print(f"depth formula, added resistance = {depth_extra:.4f} ohm")
print(f"depth section, uniform entry = {depth_uniform:.4f} ohm")
print(f"depth section, with feed = {depth_feed:.4f} ohm")
print(f"depth error with feed = {percent(depth_feed):+.2f} %")
print(f"metal {test_metal:.0f} ohm/sq, both average = {both_average:.4f} ohm")
print(f"metal {metal_sheet:.1f} ohm/sq, end tap adds {metal_error:.4f} ohm")
print(f"metal end-tap error = {100*metal_error/ideal:+.2f} %")
print(f"thermal voltage = {thermal_voltage*1e3:.2f} mV")
print(f"diode-like law, forward = {forward:.4f} ohm")
print(f"diode-like law, reverse = {reverse:.4f} ohm")
print(f"first-order shift, formula = {predicted_shift:+.4f} ohm")
print(f"average of both directions = {both_directions:.4f} ohm")
print(f"rho_c from 1x to 2x, parallel value = {parallel_value:.4f} ohm")
print(f"  reading, low rho_c at front = {low_front:.4f} ohm")
print(f"  reading, high rho_c at front = {high_front:.4f} ohm")
print("every check passed")
```

Running it gives:

```
contact length L = 1.0 um, width W = 0.8 um
interface resistivity = 1.0e-07 ohm cm2
sheet resistance = 100 ohm/sq, depth = 0.1 um
current = 0.1 mA, temperature = 300 K
transfer length = 0.3162 um, L/L_T = 3.162
rho_c/(L W) = 12.5000 ohm
mean interface voltage = 1.250 mV
front interface voltage = 3.967 mV
mean current density = 1.250e+04 A/cm2
sheet (ohm/sq), L_T (um), front, end, mean readings (ohm):
  10, 1.0000, 16.4129, 10.63648, 12.5000
  100, 0.3162, 39.6704, 3.35243, 12.5000
  1000, 0.1000, 125.0000, 0.01135, 12.5000
sheet rising fivefold along x: mean = 12.5000 ohm
tap over front half = 20.0654 ohm
tap over far half = 4.9346 ohm
recovered quarter weights = 0.2500 0.2500 0.2500 0.2500
2D, uniform entry, no margin = 12.5000 ohm
2D with feed: margin (um), coarse, fine (ohm), fine error (%):
  0.0, 12.968, 12.993, +3.9
  0.1, 16.098, 16.116, +28.9
  0.2, 18.807, 18.821, +50.6
2D mesh steps = 0.025 and 0.0125 um
no margin, reading from entry profile = 12.992 ohm
entry current next to tap / mean = 1.77 (fine mesh)
depth formula, added resistance = 0.4167 ohm
depth section, uniform entry = 12.9172 ohm
depth section, with feed = 12.9034 ohm
depth error with feed = +3.23 %
metal 50 ohm/sq, both average = 12.5000 ohm
metal 0.1 ohm/sq, end tap adds 0.0533 ohm
metal end-tap error = +0.43 %
thermal voltage = 25.85 mV
diode-like law, forward = 12.0267 ohm
diode-like law, reverse = 13.0087 ohm
first-order shift, formula = -0.4904 ohm
average of both directions = 12.5177 ohm
rho_c from 1x to 2x, parallel value = 18.0337 ohm
  reading, low rho_c at front = 16.1063 ohm
  reading, high rho_c at front = 20.3628 ohm
every check passed
```
